# Why metallic few-layer WTe2 can keep a switchable vertical polarization: a program that tests the result

```python
"""Why a thin metallic stack (bilayer WTe2 regime) keeps a switchable vertical dipole.

Result under test: carriers confined to two layers reduce the bound dipole by a
finite factor S = 1 + e^2 chi d/(2 eps), and reduce the switching energy
2 p_s D/eps0 by the same factor.  chi = 2 g min(E_F/2t, 1) is the interlayer
charge response, g the density of states per subband and carrier type, t the
interlayer hopping, d the layer spacing, eps the background permittivity, D the
external displacement, p_s = P_b d/(eps_b S) the net dipole per area, and P_b
the bound polarization.  In N layers with all subbands filled the field decays
as a hyperbolic cosine from the surfaces.
Internal units: eV, nm, elementary charge, volt.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, fsolve
from scipy.special import expit

charge = const.e
eps0 = const.epsilon_0 / charge * 1e-9             # e/(V nm)
hbar2_over_m = const.hbar**2 / const.m_e / charge * 1e18   # eV nm^2
boltzmann = const.k / charge                       # eV/K
micro_c = 1e-2 / charge * 1e-18                    # 1 uC/cm2 in e/nm^2

# Rough or chosen inputs for the example
spacing = 0.70
eps_back = 5.0
hopping = 0.050
mass_x, mass_y = 0.25, 0.40
degeneracy = 4                                    # two spins, two pockets
density = 0.05                                    # 5e12 cm^-2 of each carrier
bound_pol = 0.40 * micro_c
mobility = 500.0                                  # cm2/Vs
field_hbn = 0.05                                  # V/nm
eps_hbn = 3.3
hbn_thickness, hbn_barrier, hbn_mass = 10.0, 2.5, 0.5
hbn_breakdown = 0.5                               # V/nm, rough
cold, warm = 5.0 * boltzmann, 300.0 * boltzmann

eps = eps0 * eps_back
dos_mass = np.sqrt(mass_x * mass_y)
dos = degeneracy * dos_mass / (2 * np.pi * hbar2_over_m)
fermi = density / dos

# --- Density of states of an elliptical pocket: count k points directly
k_max = 1.1 * np.sqrt(2 * max(mass_x, mass_y) * fermi / hbar2_over_m)
k_line = np.linspace(-k_max, k_max, 1501)
k_energy = hbar2_over_m / 2 * (k_line[:, None]**2 / mass_x
                               + k_line[None, :]**2 / mass_y)
counted = (np.count_nonzero(k_energy < fermi) * degeneracy
           * (k_line[1] - k_line[0])**2 / (2 * np.pi)**2)
assert abs(counted / density - 1) < 3e-3          # grid-edge counting error

# --- Slide symmetry, tested with explicit pair charge transfer in a toy sheet
cell_a, cell_b = 0.35, 0.63
half_sheet = np.array([[cell_a / 4, 0.18, 0.01, 1.0],
                       [cell_a / 4, -0.04, 0.20, 0.0],
                       [cell_a / 4, 0.33, 0.15, 0.0]])
sheet = np.vstack([half_sheet, half_sheet * [-1, -1, -1, 1]])
turned_sheet = sheet * [-1, -1, 1, 1]             # 180 degrees about z


def transfer_dipole(sheets, slides):
    """Vertical dipole of pair transfers, donor strength in the last column."""
    total = 0.0
    cells = [(i * cell_a, j * cell_b) for i in range(-4, 5) for j in range(-4, 5)]
    for low in range(len(sheets)):
        for high in range(low + 1, len(sheets)):
            for atom in sheets[low]:
                for other in sheets[high]:
                    height = (high - low) * spacing + other[2] - atom[2]
                    for shift_x, shift_y in cells:
                        dx = other[0] - atom[0] + shift_x
                        dy = (other[1] - atom[1] + shift_y
                              + slides[high] - slides[low])
                        distance = np.sqrt(dx**2 + dy**2 + height**2)
                        total += ((atom[3] - other[3]) * height
                                  * np.exp(-distance / 0.1))
    return total


slide = 0.08
pair_plus = transfer_dipole([sheet, turned_sheet], [0, slide])
pair_minus = transfer_dipole([sheet, turned_sheet], [0, -slide])
assert abs(pair_plus) > 1e-8 and abs(pair_plus + pair_minus) < 1e-12
triple = [sheet, turned_sheet, sheet]
triple_plus = transfer_dipole(triple, [0, slide, 0])
triple_minus = transfer_dipole(triple, [0, -slide, 0])
assert abs(triple_plus) > 1e-8 and abs(triple_plus + triple_minus) < 1e-12
assert abs(transfer_dipole([sheet, sheet], [0, slide])) < 1e-12


# --- In-plane conduction without vertical conduction
def cluster_energy(phase_plane, phase_vertical, closed):
    """Seven spinless electrons on a 21-site ring with three layers."""
    sites, layers = 21, 3
    ring = np.roll(np.eye(sites), 1, axis=0) * np.exp(1j * phase_plane)
    stack = np.diag(np.ones(layers - 1), 1).astype(complex)
    if closed:
        stack[layers - 1, 0] = 1.0
    stack *= 2.0 * np.exp(1j * phase_vertical)
    matrix = -np.kron(ring, np.eye(layers)) - np.kron(np.eye(sites), stack)
    return np.linalg.eigvalsh(matrix + matrix.conj().T)[:7].sum()


def stiffness(direction, closed=False):
    step = 1e-3
    plus = cluster_energy(*(step * np.array(direction)), closed)
    minus = cluster_energy(*(-step * np.array(direction)), closed)
    return (plus + minus - 2 * cluster_energy(0, 0, closed)) / step**2


drude_plane = stiffness((1, 0))
drude_vertical = stiffness((0, 1))
drude_closed = stiffness((0, 1), True)
assert abs(drude_plane - 2 * np.sin(np.pi / 3) / np.sin(np.pi / 21)) < 1e-4
assert abs(drude_vertical) < 1e-5 and drude_closed > 1

# --- Bilayer semimetal: diagonalize layers, integrate over in-plane energy
kinetic = np.linspace(0, 0.6, 6001)


def electronic_state(layer_energy, fermi_energy, thermal):
    """Charge moved to the top, grand potential, electron and hole densities."""
    difference, grand, carriers_total = 0.0, 0.0, []
    for sign in (1, -1):                          # electrons, then holes
        centre = sign * (hopping - fermi_energy)
        levels, states = np.linalg.eigh(
            [[centre + layer_energy / 2, hopping],
             [hopping, centre - layer_energy / 2]])
        reduced = (sign * levels[:, None] + kinetic) / thermal
        carriers = dos * trapezoid(expit(-reduced), kinetic, axis=1)
        difference += sign * np.sum(carriers * (states[0]**2 - states[1]**2))
        grand -= dos * thermal * np.sum(
            trapezoid(np.logaddexp(0, -reduced), kinetic, axis=1))
        carriers_total.append(carriers.sum())
    return -difference / 2, grand, carriers_total


def response(fermi_energy):
    return 2 * dos * min(fermi_energy / (2 * hopping), 1.0)


for trial in (0.005, fermi, 0.05, 0.09, 0.12, 0.25):
    small = 1e-4
    numerical = 2 * electronic_state(small, trial, cold)[0] / small
    assert abs(numerical / response(trial) - 1) < 1e-3


def relax(displacement, polarization, thermal=cold):
    """Solve Gauss's law; return layer energy, dipole and total energy."""
    def gauss(layer_energy):
        moved = electronic_state(layer_energy, fermi, thermal)[0]
        return eps * layer_energy / spacing + moved + polarization - displacement
    layer_energy = brentq(gauss, -0.5, 0.5, xtol=1e-15)
    moved, grand, carriers = electronic_state(layer_energy, fermi, thermal)
    assert abs(carriers[0] - carriers[1]) < 1e-10
    field = layer_energy / spacing
    dipole = spacing * (moved + polarization + (eps - eps0) * field)
    energy = spacing * eps * field**2 / 2 + grand + layer_energy * moved
    return layer_energy, dipole, energy


chi = response(fermi)
screening = 1 + chi * spacing / (2 * eps)
screening_limit = 1 + 2 * dos * spacing / (2 * eps)
dipole_linear = bound_pol * spacing / (eps_back * screening)
displacement = eps0 * eps_hbn * field_hbn

scale = 0.05                                      # weak-field test
weak_dipole = relax(0, scale * bound_pol)[1]
assert abs(weak_dipole / (scale * dipole_linear) - 1) < 2e-3
weak_d = scale * displacement
weak_drive = (relax(weak_d, scale * bound_pol)[2]
              - relax(weak_d, -scale * bound_pol)[2])
weak_formula = -2 * scale * dipole_linear * weak_d / eps0
assert abs(weak_drive / weak_formula - 1) < 3e-3

step_full, dipole_full, _ = relax(0, bound_pol)
step_reverse, dipole_reverse, _ = relax(0, -bound_pol)
assert dipole_full > 0 and abs(dipole_full + dipole_reverse) < 1e-10
assert abs(abs(step_full) - dipole_full / eps0) < 1e-9
dipole_warm = relax(0, bound_pol, warm)[1]
carriers_warm = electronic_state(0, fermi, warm)[2][0]
drive_linear = 2 * dipole_linear * displacement / eps0
drive_full = (relax(displacement, -bound_pol)[2]
              - relax(displacement, bound_pol)[2])

# --- Several layers with every subband filled
layer_dos = 2 * dos
alpha = np.arccosh(1 + layer_dos * spacing / (2 * eps))


def field_fractions(layers):
    gaps = np.arange(1, layers)
    return np.cosh(alpha * (gaps - layers / 2)) / np.cosh(alpha * layers / 2)


def force_sum(layers):
    return (np.sinh(alpha * (layers - 1) / 2)
            / (np.sinh(alpha / 2) * np.cosh(alpha * layers / 2)))


def quantum_stack(layers, external, polarization):
    """Self-consistent gap fields and energy from diagonalized subbands."""
    hop = hopping * (np.eye(layers, k=1) + np.eye(layers, k=-1))

    def electrons(unknown):
        potential = np.append(0, np.cumsum(unknown[:-1] * spacing))
        levels, states = np.linalg.eigh(np.diag(potential) + hop)
        occupied = layer_dos * (unknown[-1] - levels)
        return potential, levels, occupied, states**2 @ occupied

    def equations(unknown):
        layer_charge = layer_dos * 1.0 - electrons(unknown)[3]
        above = np.cumsum(layer_charge[::-1])[::-1][1:]
        gauss = eps * unknown[:-1] + polarization - external + above
        return np.append(gauss, layer_charge.sum())

    start = np.append(np.zeros(layers - 1), 1.0)
    unknown = fsolve(equations, start, xtol=1e-12)
    assert np.max(np.abs(equations(unknown))) < 1e-9
    potential, levels, occupied, layer_density = electrons(unknown)
    assert occupied.min() > 0
    band = layer_dos * np.sum(unknown[-1]**2 - levels**2) / 2
    energy = (spacing * eps * np.sum(unknown[:-1]**2) / 2
              + band - potential @ layer_density)
    return unknown[:-1], energy


fields, _ = quantum_stack(5, displacement, 0.0)
assert np.allclose(fields * eps / displacement, field_fractions(5),
                   rtol=1e-5, atol=1e-8)
stack_drive = (quantum_stack(5, displacement, -bound_pol)[1]
               - quantum_stack(5, displacement, bound_pol)[1])
stack_formula = 2 * bound_pol * displacement * spacing / eps * force_sum(5)
assert abs(stack_drive / stack_formula - 1) < 1e-5
assert abs(force_sum(60) / (2 / np.expm1(alpha)) - 1) < 1e-8


def subband_gap(layers):
    hop = hopping * (np.eye(layers, k=1) + np.eye(layers, k=-1))
    levels = np.linalg.eigvalsh(hop)
    return levels[1] - levels[0]


for layers in (2, 4, 8):
    angle = np.pi / (layers + 1)
    expected = 2 * hopping * (np.cos(angle) - np.cos(2 * angle))
    assert abs(subband_gap(layers) - expected) < 1e-12
filling_layers = next(n for n in range(2, 100) if subband_gap(n) < fermi)

# --- Remaining sizes
sheet_conductance = charge * 2 * density * 1e14 * mobility
conductance_units = sheet_conductance / (charge**2 / const.h)
exponent = 2 * quad(lambda z: np.sqrt(2 * hbn_mass / hbar2_over_m
                    * (hbn_barrier - field_hbn * z)), 0, hbn_thickness)[0]


def net(dipole):
    return dipole / spacing / micro_c


print(f"Layer spacing: {spacing:.2f} nm; background permittivity: {eps_back:.1f}")
print(f"Interlayer hopping t: {hopping*1e3:.0f} meV; splitting 2t: {2*hopping*1e3:.0f} meV")
print(f"Masses: {mass_x:.2f}, {mass_y:.2f}; density-of-states mass: {dos_mass:.3f} m_e")
print(f"Spin-pocket degeneracy: {degeneracy}")
print(f"Electron density = hole density: {density*1e14:.2e} cm^-2")
print(f"Density of states g: {dos*1e14:.3e} eV^-1 cm^-2")
print(f"Fermi energy: {fermi*1e3:.1f} meV")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Sheet resistance: {1/sheet_conductance:.0f} ohm per square")
print(f"Sheet conductance: {conductance_units:.1f} e^2/h")
print(f"Test cluster Drude stiffness, in plane: {drude_plane:.2f} hopping units")
print(f"Same, vertical open stack: {abs(drude_vertical):.1e} hopping units")
print(f"Same, vertical closed ring: {drude_closed:.2f} hopping units")
print(f"Interlayer response chi: {chi*1e14:.3e} eV^-1 cm^-2")
print(f"Strong-screening response 2g: {2*dos*1e14:.3e} eV^-1 cm^-2")
print(f"Screening factor S: {screening:.3f}")
print(f"Strong-screening factor: {screening_limit:.3f}")
print(f"Bound polarization: {bound_pol/micro_c:.3f} uC/cm2")
print(f"Net polarization, no carriers: {bound_pol/eps_back/micro_c:.4f} uC/cm2")
print(f"Net polarization, linear: {net(dipole_linear):.4f} uC/cm2")
print(f"Net polarization, full 5 K: {net(dipole_full):.4f} uC/cm2")
print(f"Net polarization, full 300 K: {net(dipole_warm):.4f} uC/cm2")
print(f"Net polarization, strong screening: {bound_pol/eps_back/screening_limit/micro_c:.4f} uC/cm2")
print(f"Carriers of each type at 300 K, u = 0: {carriers_warm*1e14:.2e} cm^-2")
print(f"Linear dipole per area: {dipole_linear*charge*1e9*1e12:.3f} pC/m")
print(f"Potential step, linear: {dipole_linear/eps0*1e3:.1f} mV")
print(f"Potential step, full 5 K: {abs(step_full)*1e3:.1f} mV")
print(f"hBN field: {field_hbn*10:.2f} MV/cm; hBN permittivity: {eps_hbn:.1f}")
print(f"External field D/eps0: {displacement/eps0*10:.2f} MV/cm")
print(f"Displacement D: {displacement/micro_c:.4f} uC/cm2")
print(f"Switching energy, linear: {drive_linear*1e3:.3f} meV/nm2")
print(f"Switching energy, full 5 K: {drive_full*1e3:.3f} meV/nm2")
print(f"Area where the low-temperature switching energy equals kT at 300 K: {warm/drive_full:.0f} nm2")
print(f"Strong-screening decay per layer exp(alpha): {np.exp(alpha):.2f}")
for layers in (2, 3, 5, 10):
    middle = field_fractions(layers)[layers // 2 - 1]
    total = force_sum(layers)
    print(f"N={layers}: middle field {middle:.2e}, force sum {total:.4f}, "
          f"per interface {total/(layers-1):.4f} (fractions)")
print(f"Force sum, thick limit: {2/np.expm1(alpha):.4f} (fraction)")
for layers in (2, 4, 8):
    print(f"Lowest subband gap, N={layers}: {subband_gap(layers)*1e3:.1f} meV")
print(f"Without built-in polar potential, second subband fills at same Fermi energy from N = {filling_layers} layers")
print(f"hBN: {hbn_thickness:.0f} nm, barrier {hbn_barrier:.1f} eV, mass {hbn_mass:.1f} m_e")
print(f"hBN tunnelling probability: 10^({-exponent/np.log(10):.0f})")
print(f"Rough hBN breakdown: {hbn_breakdown*10:.0f} MV/cm; field/breakdown: {field_hbn/hbn_breakdown:.2f}")
print("verified")
```

Running it gives:

```
Layer spacing: 0.70 nm; background permittivity: 5.0
Interlayer hopping t: 50 meV; splitting 2t: 100 meV
Masses: 0.25, 0.40; density-of-states mass: 0.316 m_e
Spin-pocket degeneracy: 4
Electron density = hole density: 5.00e+12 cm^-2
Density of states g: 2.642e+14 eV^-1 cm^-2
Fermi energy: 18.9 meV
Mobility: 500 cm2/Vs
Sheet resistance: 1248 ohm per square
Sheet conductance: 20.7 e^2/h
Test cluster Drude stiffness, in plane: 11.62 hopping units
Same, vertical open stack: 1.4e-08 hopping units
Same, vertical closed ring: 28.00 hopping units
Interlayer response chi: 1.000e+14 eV^-1 cm^-2
Strong-screening response 2g: 5.284e+14 eV^-1 cm^-2
Screening factor S: 2.267
Strong-screening factor: 7.693
Bound polarization: 0.400 uC/cm2
Net polarization, no carriers: 0.0800 uC/cm2
Net polarization, linear: 0.0353 uC/cm2
Net polarization, full 5 K: 0.0342 uC/cm2
Net polarization, full 300 K: 0.0277 uC/cm2
Net polarization, strong screening: 0.0104 uC/cm2
Carriers of each type at 300 K, u = 0: 7.97e+12 cm^-2
Linear dipole per area: 0.247 pC/m
Potential step, linear: 27.9 mV
Potential step, full 5 K: 27.0 mV
hBN field: 0.50 MV/cm; hBN permittivity: 3.3
External field D/eps0: 1.65 MV/cm
Displacement D: 0.1461 uC/cm2
Switching energy, linear: 0.509 meV/nm2
Switching energy, full 5 K: 0.492 meV/nm2
Area where the low-temperature switching energy equals kT at 300 K: 53 nm2
Strong-screening decay per layer exp(alpha): 15.32
N=2: middle field 1.30e-01, force sum 0.1300, per interface 0.1300 (fractions)
N=3: middle field 6.95e-02, force sum 0.1390, per interface 0.0695 (fractions)
N=5: middle field 4.54e-03, force sum 0.1397, per interface 0.0349 (fractions)
N=10: middle field 2.37e-06, force sum 0.1397, per interface 0.0155 (fractions)
Force sum, thick limit: 0.1397 (fraction)
Lowest subband gap, N=2: 100.0 meV
Lowest subband gap, N=4: 50.0 meV
Lowest subband gap, N=8: 17.4 meV
Without built-in polar potential, second subband fills at same Fermi energy from N = 8 layers
hBN: 10 nm, barrier 2.5 eV, mass 0.5 m_e
hBN tunnelling probability: 10^(-47)
Rough hBN breakdown: 5 MV/cm; field/breakdown: 0.10
verified
```
